# Counting the molecular terms of two ground-state oxygen atoms: test program

```python
"""
Result under test: two 3P oxygen atoms, without spin-orbit coupling, form
18 molecular terms holding all 81 product states. For S = 0 and 2:
2 Sigma_g+, Sigma_u-, Pi_g, Pi_u, Delta_g; for S = 1:
2 Sigma_u+, Sigma_g-, Pi_g, Pi_u, Delta_u.
S: total spin; Lambda: |axial orbital momentum|/hbar; g/u: inversion +1/-1;
the superscript +/-: reflection in a plane through the axis.
Method: explicit 2p determinants of both atoms with fermion signs.
zeta: one-electron spin-orbit parameter; J: total momentum of one atom.
"""
from collections import Counter
from itertools import combinations
import numpy as np
from scipy.constants import k as boltzmann, e as charge

# One-electron p-shell operators; m = 1, 0, -1 and spin up, down.
lz1 = np.diag([1.0, 0.0, -1.0])
lp1 = np.sqrt(2.0) * np.eye(3, k=1)
sz1 = np.diag([0.5, -0.5])
sp1 = np.eye(2, k=1)
one_electron = {
    "Lz": np.kron(lz1, np.eye(2)), "L+": np.kron(lp1, np.eye(2)),
    "Sz": np.kron(np.eye(3), sz1), "S+": np.kron(np.eye(3), sp1),
    "ls": np.kron(lz1, sz1)
          + 0.5 * (np.kron(lp1, sp1.T) + np.kron(lp1.T, sp1)),
}


def signed_sort(orbitals):
    swaps = sum(a > b for a, b in combinations(orbitals, 2))
    return (-1) ** swaps, tuple(sorted(orbitals))


def inverted(q):
    # A p orbital is odd and moves to the other atom.
    return (q + 6) % 12, -1


def reflected(q):
    # y -> -y turns Y_1m into (-1)^m Y_1,-m and leaves spin alone.
    atom, rest = divmod(q, 6)
    place, spin = divmod(rest, 2)
    return 6 * atom + 2 * (2 - place) + spin, (-1) ** (1 - place)


def square(z, plus):
    return plus.T @ plus + z @ z + z


def dot(az, ap, bz, bp):
    return az @ bz + 0.5 * (ap @ bp.T + ap.T @ bp)


def build_pair(n_electrons, atomic_spin):
    """Operators within the P-term pair space of two p^n atoms."""
    dets = [a + b for a in combinations(range(6), n_electrons)
            for b in combinations(range(6, 12), n_electrons)]
    index = {d: i for i, d in enumerate(dets)}
    size = len(dets)

    def many_body(h):
        out = np.zeros((size, size))
        for col, det in enumerate(dets):
            for pos, q in enumerate(det):
                for p in np.flatnonzero(h[:, q]):
                    p = int(p)
                    if p != q and p in det:
                        continue
                    new = list(det)
                    new[pos] = p
                    sign, key = signed_sort(new)
                    out[index[key], col] += sign * h[p, q]
        return out

    def point_operation(image):
        out = np.zeros((size, size))
        for col, det in enumerate(dets):
            moved = [image(q) for q in det]
            sign, key = signed_sort([p for p, _ in moved])
            phase = int(np.prod([f for _, f in moved]))
            out[index[key], col] = sign * phase
        return out

    full = {}
    for atom, selector in (("A", [1, 0]), ("B", [0, 1])):
        for name, h in one_electron.items():
            full[name + atom] = many_body(np.kron(np.diag(selector), h))
    full["inv"] = point_operation(inverted)
    full["ref"] = point_operation(reflected)
    spin_a = square(full["SzA"], full["S+A"])
    spin_b = square(full["SzB"], full["S+B"])
    values, vectors = np.linalg.eigh(spin_a + spin_b)
    target = 2 * atomic_spin * (atomic_spin + 1)
    basis = vectors[:, np.abs(values - target) < 1e-8]
    ops = {name: basis.T @ op @ basis for name, op in full.items()}
    unit = np.eye(basis.shape[1])
    for atom in "AB":
        l_squared = square(ops["Lz" + atom], ops["L+" + atom])
        assert np.allclose(l_squared, 2 * unit, atol=1e-9)
    for name in ("inv", "ref"):
        assert np.allclose(ops[name] @ ops[name], unit, atol=1e-9)
    return ops


def classify(ops):
    """Joint eigenvectors, their labels, and number of terms per label."""
    lz = ops["LzA"] + ops["LzB"]
    spin2 = square(ops["SzA"] + ops["SzB"], ops["S+A"] + ops["S+B"])
    parts = [spin2, lz @ lz, ops["inv"], ops["ref"]]
    for a, b in combinations(parts, 2):
        assert np.allclose(a @ b, b @ a, atol=1e-9)
    joint = sum(w * p for w, p in zip((1, 10, 100, 1000), parts))
    _, vectors = np.linalg.eigh(joint)
    labels = []
    for v in vectors.T:
        measured = [v @ p @ v for p in parts]
        for p, value in zip(parts, measured):
            assert np.linalg.norm(p @ v - value * v) < 1e-7
        spin = round((np.sqrt(1 + 4 * max(measured[0], 0)) - 1) / 2)
        lam = round(np.sqrt(max(measured[1], 0)))
        reflection = round(measured[3]) if lam == 0 else 0
        labels.append((spin, lam, round(measured[2]), reflection))
    terms = {}
    for label, states in Counter(labels).items():
        width = (2 * label[0] + 1) * (2 if label[1] else 1)
        assert states % width == 0
        terms[label] = states // width
    return vectors, labels, terms


def derived_terms(max_spin):
    out = {}
    for spin in range(max_spin + 1):
        even = (-1) ** spin
        out[(spin, 0, even, 1)] = 2
        out[(spin, 0, -even, -1)] = 1
        out[(spin, 1, 1, 0)] = 1
        out[(spin, 1, -1, 0)] = 1
        out[(spin, 2, even, 0)] = 1
    return out


def group_levels(energies):
    cuts = np.flatnonzero(np.diff(energies) > 1e-6) + 1
    return np.split(energies, cuts)


oxygen = build_pair(4, 1.0)
vectors, labels, terms = classify(oxygen)
n_states = len(labels)
n_terms = sum(terms.values())
assert terms == derived_terms(2)
assert n_states == 81 and n_terms == 18

fluorine = build_pair(5, 0.5)
_, f_labels, f_terms = classify(fluorine)
assert f_terms == derived_terms(1)
assert len(f_labels) == 36 and sum(f_terms.values()) == 12

# A general interaction with the molecular symmetry must separate all terms.
LL = dot(oxygen["LzA"], oxygen["L+A"], oxygen["LzB"], oxygen["L+B"])
SS = dot(oxygen["SzA"], oxygen["S+A"], oxygen["SzB"], oxygen["S+B"])
axial = oxygen["LzA"] @ oxygen["LzA"] + oxygen["LzB"] @ oxygen["LzB"]
interaction = axial + 0.31 * LL + 0.26 * SS + 0.037 * LL @ SS
levels = group_levels(np.linalg.eigvalsh(interaction))
expected_sizes = []
for (spin, lam, _, _), count in derived_terms(2).items():
    expected_sizes += [(2 * spin + 1) * (2 if lam else 1)] * count
assert sorted(map(len, levels)) == sorted(expected_sizes)
assert min(b[0] - a[-1] for a, b in zip(levels, levels[1:])) > 0.01

print("Product states of O(3P) + O(3P):", n_states)
print("Molecular terms:", n_terms)
print("Separate levels with a general interaction:", len(levels))
for label in sorted(terms):
    spin, lam, parity, reflection = label
    name = ("Sigma", "Pi", "Delta")[lam] + ("_g" if parity > 0 else "_u")
    name += {1: "+", -1: "-", 0: ""}[reflection]
    print(f"2S+1 = {2 * spin + 1}, {name}: terms {terms[label]},",
          f"states {labels.count(label)}")
for spin in range(3):
    count = sum(n for key, n in terms.items() if key[0] == spin)
    states = sum(key[0] == spin for key in labels)
    print(f"Total for S = {spin}: terms {count}, states {states}")
print("Check, F(2P) + F(2P): terms", sum(f_terms.values()),
      "states", len(f_labels))

# Size of the neglected spin-orbit coupling, with rough oxygen parameters.
zeta = 20.0
excitation = 2000.0
so_a = zeta * oxygen["lsA"]
so_pair = so_a + zeta * oxygen["lsB"]
LS_a = dot(oxygen["LzA"], oxygen["L+A"], oxygen["SzA"], oxygen["S+A"])
assert np.allclose(so_a, -0.5 * zeta * LS_a, atol=1e-8)
atom_levels = group_levels(np.linalg.eigvalsh(so_a))
assert [len(x) // 9 for x in atom_levels] == [5, 3, 1]
print(f"Spin-orbit parameter zeta (rough): {zeta:.0f} meV")
for group in atom_levels:
    degeneracy = len(group) // 9
    height = group.mean() - atom_levels[0].mean()
    print(f"Atomic level J = {(degeneracy - 1) // 2}: {height:.1f} meV",
          f"above lowest, states {degeneracy}")
pair_energy, pair_vectors = np.linalg.eigh(so_pair)
pair_levels = group_levels(pair_energy)
assert [len(x) for x in pair_levels] == [25, 30, 10, 9, 6, 1]
for group in pair_levels:
    print(f"Pair limit {group.mean() - pair_energy[0]:.1f} meV",
          f"above lowest: states {len(group)}")

chosen = [i for i, key in enumerate(labels) if key == (1, 0, 1, -1)]
ground_term = vectors[:, chosen] @ vectors[:, chosen].T
assert len(chosen) == 3

# Lower the ground term and follow its three states from the lowest limit.
lowest = pair_vectors[:, :25]
overlaps = np.linalg.eigvalsh(lowest.T @ ground_term @ lowest)
assert np.sum(overlaps > 1e-6) == 3
for depth in np.geomspace(1.0, 5000.0, 25):
    energy, states = np.linalg.eigh(so_pair - depth * ground_term)
    assert energy[3] - energy[2] > 1e-3
final_share = np.trace(states[:, :3].T @ ground_term @ states[:, :3]) / 3
assert final_share > 0.99
print(f"Ground-term share of followed states at 5000 meV: {final_share:.5f}")

plain_weight = len(chosen) / n_states
print(f"Triplet Sigma_g- weight without spin-orbit: {plain_weight:.5f}")
for temperature in (300.0, 1200.0):
    kT = boltzmann * temperature / charge * 1000.0
    boltz = np.exp(-(pair_energy - pair_energy[0]) / kT)
    density = (pair_vectors * (boltz / boltz.sum())) @ pair_vectors.T
    sudden = np.trace(density @ ground_term)
    slow = boltz[:3].sum() / boltz.sum()
    atom_sum = 5 + 3 * np.exp(-zeta / kT) + np.exp(-1.5 * zeta / kT)
    assert abs(slow - 3 / atom_sum ** 2) < 1e-10
    excited = 5 * np.exp(-excitation / kT) / 9
    print(f"T = {temperature:.0f} K: kT = {kT:.2f} meV,",
          f"atomic sum = {atom_sum:.4f}")
    print(f"  weight, sudden passage: {sudden:.5f};",
          f"ratio to 1/27: {sudden / plain_weight:.3f}")
    print(f"  weight, slow passage: {slow:.5f};",
          f"ratio to 1/27: {slow / plain_weight:.3f}")
    print(f"  1D to 3P population ratio: {excited:.1e}")
print(f"Excitation energy of 1D (rough input): {excitation / 1000:.0f} eV")
print("every check passed")
```

It prints:

```
Product states of O(3P) + O(3P): 81
Molecular terms: 18
Separate levels with a general interaction: 18
2S+1 = 1, Sigma_u-: terms 1, states 1
2S+1 = 1, Sigma_g+: terms 2, states 2
2S+1 = 1, Pi_u: terms 1, states 2
2S+1 = 1, Pi_g: terms 1, states 2
2S+1 = 1, Delta_g: terms 1, states 2
2S+1 = 3, Sigma_u+: terms 2, states 6
2S+1 = 3, Sigma_g-: terms 1, states 3
2S+1 = 3, Pi_u: terms 1, states 6
2S+1 = 3, Pi_g: terms 1, states 6
2S+1 = 3, Delta_u: terms 1, states 6
2S+1 = 5, Sigma_u-: terms 1, states 5
2S+1 = 5, Sigma_g+: terms 2, states 10
2S+1 = 5, Pi_u: terms 1, states 10
2S+1 = 5, Pi_g: terms 1, states 10
2S+1 = 5, Delta_g: terms 1, states 10
Total for S = 0: terms 6, states 9
Total for S = 1: terms 6, states 27
Total for S = 2: terms 6, states 45
Check, F(2P) + F(2P): terms 12 states 36
Spin-orbit parameter zeta (rough): 20 meV
Atomic level J = 2: 0.0 meV above lowest, states 5
Atomic level J = 1: 20.0 meV above lowest, states 3
Atomic level J = 0: 30.0 meV above lowest, states 1
Pair limit 0.0 meV above lowest: states 25
Pair limit 20.0 meV above lowest: states 30
Pair limit 30.0 meV above lowest: states 10
Pair limit 40.0 meV above lowest: states 9
Pair limit 50.0 meV above lowest: states 6
Pair limit 60.0 meV above lowest: states 1
Ground-term share of followed states at 5000 meV: 0.99999
Triplet Sigma_g- weight without spin-orbit: 0.03704
T = 300 K: kT = 25.85 meV, atomic sum = 6.6973
  weight, sudden passage: 0.03844; ratio to 1/27: 1.038
  weight, slow passage: 0.06688; ratio to 1/27: 1.806
  1D to 3P population ratio: 1.4e-34
T = 1200 K: kT = 103.41 meV, atomic sum = 8.2206
  weight, sudden passage: 0.03715; ratio to 1/27: 1.003
  weight, slow passage: 0.04439; ratio to 1/27: 1.199
  1D to 3P population ratio: 2.2e-09
Excitation energy of 1D (rough input): 2 eV
every check passed
```
